# Site deletion and electron count for a second hydroxyl on graphene: test program

```python
"""Second hydroxyl on a hydroxylated graphene flake, Hueckel site deletion.

Result under test: with E the half-filled pi energy of a balanced bipartite
flake G, the interaction W_ij = E(G-i-j) - E(G-i) - E(G-j) + E(G) is negative
for opposite-sublattice sites and positive for same-sublattice sites, and
W_ij = -(1/pi) Int ln|1 - g_ij^2/(g_ii g_jj)| dy, g = (iy - H)^-1.
The second cost is D(j|i) = E(G-i-j) - E(G-i). Near the first hydroxyl the
opposite sublattice has the lower D. Internal energies are in units of the
hopping t; printed energies are in eV.
P = lowest D in shell 2 minus highest D in shells 1 and 3.
"""
import numpy as np
from scipy import constants
from scipy.stats import spearmanr
from pyscf import gto, scf

T_EV = 2.7          # rough graphene hopping, eV
BOND_NM = 0.142     # rough graphene bond length, nm


def make_flake(n):
    """Hexagonal zigzag flake with 6 n^2 sites; lengths in bond lengths."""
    a1 = np.sqrt(3) * np.array([np.cos(np.pi / 6), np.sin(np.pi / 6)])
    a2 = np.sqrt(3) * np.array([0.0, 1.0])
    found = {}
    for p in range(-n + 1, n):
        for q in range(-n + 1, n):
            if abs(p + q) > n - 1:
                continue
            for k in range(6):
                angle = k * np.pi / 3
                pos = p * a1 + q * a2 + [np.cos(angle), np.sin(angle)]
                key = (round(pos[0], 3), round(pos[1], 3))
                found[key] = (pos, k % 2)
    xy = np.array([v[0] for v in found.values()])
    sub = np.array([v[1] for v in found.values()])
    dist = np.linalg.norm(xy[:, None] - xy[None], axis=2)
    h = -(np.abs(dist - 1) < 0.01).astype(float)
    first = int(np.argmin(np.linalg.norm(xy - [1.0, 0.0], axis=1)))
    assert len(xy) == 6 * n * n and sub.sum() * 2 == len(sub)
    assert np.all(h[sub[:, None] == sub[None]] == 0)
    return sub, dist, h, first


def pi_energy(h, electrons):
    levels = np.linalg.eigvalsh(h)
    occupation = np.clip(electrons - 2 * np.arange(len(levels)), 0, 2)
    return float(occupation @ levels)


def delete_sites(h, sites):
    return np.delete(np.delete(h, sites, axis=0), sites, axis=1)


def deleted_energy(h, sites, charge=0):
    """Pi energy after deletion, with 'charge' extra electrons."""
    return pi_energy(delete_sites(h, sites), len(h) - len(sites) + charge)


def bonded_energy(h, sites, coupling, oxygen_level):
    """Explicit one-electron adsorbate orbitals instead of deletion."""
    n, m = len(h), len(sites)
    big = np.zeros((n + m, n + m))
    big[:n, :n] = h
    for k, site in enumerate(sites):
        big[n + k, n + k] = oxygen_level
        big[n + k, site] = big[site, n + k] = -coupling
    return pi_energy(big, n + m)


def hubbard_energy(h, sub, sites, u):
    """Unrestricted mean-field Hubbard energy after deletion."""
    hh, s = delete_sites(h, sites), np.delete(sub, sites)
    major = 1 if s.sum() * 2 >= len(s) else 0
    n_up = int(np.sum(s == major))
    n_dn = len(s) - n_up
    stagger = np.where(s == major, 1.0, -1.0)
    up, dn = 0.5 + 0.2 * stagger, 0.5 - 0.2 * stagger
    for _ in range(500):
        c_up = np.linalg.eigh(hh + np.diag(u * (dn - 0.5)))[1][:, :n_up]
        c_dn = np.linalg.eigh(hh + np.diag(u * (up - 0.5)))[1][:, :n_dn]
        p_up, p_dn = c_up @ c_up.T, c_dn @ c_dn.T
        new_up, new_dn = np.diag(p_up).copy(), np.diag(p_dn).copy()
        change = max(abs(new_up - up).max(), abs(new_dn - dn).max())
        up, dn = new_up, new_dn
        if change < 1e-6:
            break
    assert change < 1e-4    # energy error is of second order in this
    return np.sum(hh * (p_up + p_dn)) + u * np.sum((up - .5) * (dn - .5))


def preference(energy_of, dist, first):
    """Lowest cost in shell 2 minus highest cost in shells 1 and 3."""
    d = dist[first]
    same = np.where(abs(d - np.sqrt(3)) < 0.01)[0]
    opposite = np.where((abs(d - 1) < 0.01) | (abs(d - 2) < 0.01))[0]
    base = energy_of([first])
    return (min(energy_of([first, j]) - base for j in same)
            - max(energy_of([first, j]) - base for j in opposite))


# Benzene: closed forms from the spectra of its fragments
_, dist6, h6, i6 = make_flake(1)
closed = {1.0: 2 + 2 * np.sqrt(3) - 2 * np.sqrt(5),
          np.sqrt(3): 2 + 2 * np.sqrt(3) - 2 * np.sqrt(2),
          2.0: 2 * np.sqrt(3) - 2}
benzene = []
for separation, value in closed.items():
    j = int(np.argmin(abs(dist6[i6] - separation)))
    cost = deleted_energy(h6, [i6, j]) - deleted_energy(h6, [i6])
    assert abs(cost - value) < 1e-10
    benzene.append(cost)

# Full map on the 96-carbon flake by direct deletion
sub, dist, h, first = make_flake(4)
n = len(h)
e_clean = pi_energy(h, n)
e_first = deleted_energy(h, [first])
single = np.array([deleted_energy(h, [j]) - e_clean for j in range(n)])
others = np.array([j for j in range(n) if j != first])
second = np.full(n, np.nan)
for j in others:
    second[j] = deleted_energy(h, [first, j]) - e_first
interaction = second - single
opp = others[sub[others] != sub[first]]
same = others[sub[others] == sub[first]]
assert interaction[opp].max() < 0 < interaction[same].min()

# Same interaction from the Green function of the undamaged flake
levels, vectors = np.linalg.eigh(h)
gap = 2 * np.min(abs(levels))
assert gap > 1e-6
s_grid = np.linspace(-25, 22, 1201)
y = np.exp(s_grid)
resolvent = 1 / (1j * y[:, None] - levels[None])
g_row = resolvent @ (vectors * vectors[first]).T
g_diag = resolvent @ (vectors ** 2).T
ratio = (g_row ** 2 / (g_diag * g_diag[:, [first]])).real[:, others]
integrand = np.log1p(-ratio) * y[:, None]
from_green = -(2 / np.pi) * integrand.sum(axis=0) * (s_grid[1] - s_grid[0])
green_error = np.max(abs(from_green - interaction[others]))
assert green_error < 1e-6

# Sign rule for every pair in coronene
sub24, _, h24, _ = make_flake(2)
e24 = pi_energy(h24, 24)
one24 = [deleted_energy(h24, [j]) for j in range(24)]
pairs = 0
for i in range(24):
    for j in range(i):
        w = deleted_energy(h24, [i, j]) - one24[i] - one24[j] + e24
        assert (w > 0) == (sub24[i] == sub24[j]) and abs(w) > 1e-9
        pairs += 1

# Zero mode left by the first hydroxyl
e_left, v_left = np.linalg.eigh(delete_sites(h, [first]))
zero = int(np.argmin(abs(e_left)))
density = np.zeros(n)
density[others] = v_left[:, zero] ** 2
column = np.linalg.inv(h)[:, first]
assert abs(e_left[zero]) < 1e-10
assert np.allclose(density, column ** 2 / np.sum(column ** 2), atol=1e-9)
rank_corr = spearmanr(interaction[opp], density[opp])[0]
assert rank_corr < -0.4

# Deletion is the strong-bond limit, with an error falling as 1/V
errors = [bonded_energy(h, [first], v, 0.0) + 2 * v - e_first
          for v in (50.0, 100.0)]
assert abs(errors[1]) < 0.1 and abs(errors[0] / errors[1] - 2) < 0.1

# Neighbour preference and its sensitivity to neglected effects
p_base = preference(lambda s: deleted_energy(h, s), dist, first)
assert p_base > 0
print(f"Hopping t = {T_EV} eV; bond length = {BOND_NM} nm (rough)")
print("Benzene D ortho, meta, para (units of t):",
      " ".join(f"{x:.4f}" for x in benzene))
print(f"Carbons in flake: {n}; pi gap = {gap * T_EV:.3f} eV")
print(f"First cost L at central site = {single[first] * T_EV:.3f} eV")
print(f"Lowest L on flake = {single.min() * T_EV:.3f} eV, at a site with "
      f"{int(-h[np.argmin(single)].sum())} carbon neighbours")
print("Shells around first hydroxyl (D and W as min..max):")
distances = np.unique(np.round(dist[first, others], 3))[:6]
for k, r in enumerate(distances, 1):
    members = others[abs(dist[first, others] - r) < 0.01]
    kind = "same" if sub[members[0]] == sub[first] else "opposite"
    d_ev, w_ev = second[members] * T_EV, interaction[members] * T_EV
    print(f" shell {k}: r={r * BOND_NM:.3f} nm, {len(members)} {kind}, "
          f"D={d_ev.min():.3f}..{d_ev.max():.3f} eV, "
          f"W={w_ev.min():.3f}..{w_ev.max():.3f} eV")
for label, group, pick in (("Lowest D, opposite", opp, np.argmin),
                           ("Highest D, opposite", opp, np.argmax),
                           ("Lowest D, same", same, np.argmin)):
    j = group[pick(second[group])]
    print(f"{label} sublattice = {second[j] * T_EV:.3f} eV at "
          f"r={dist[first, j] * BOND_NM:.3f} nm, "
          f"{int(-h[j].sum())} carbon neighbours in clean flake")
beaten = int(np.sum(second[opp] > second[same].min()))
print(f"Opposite sites costlier than best same site: {beaten} of {len(opp)}")
print(f"W range, all opposite = {interaction[opp].min() * T_EV:.3f}.."
      f"{interaction[opp].max() * T_EV:.4f} eV")
print(f"W range, all same = {interaction[same].min() * T_EV:.4f}.."
      f"{interaction[same].max() * T_EV:.3f} eV")
print(f"Largest deletion/Green-function difference = {green_error:.1e} t")
print(f"Coronene pairs obeying the sign rule: {pairs}")
for r, name in ((1.0, "shell 1"), (2.0, "shell 3")):
    total = density[abs(dist[first] - r) < 0.01].sum()
    print(f"Zero-mode weight on {name} (sum of 3 sites) = {total:.3f}")
print(f"Rank correlation of W with zero-mode density = {rank_corr:.3f}")
print(f"Strong-bond error at V=50t, 100t = {errors[0]:.5f}, "
      f"{errors[1]:.5f} t")
print(f"Neighbour preference P, 96 carbons = {p_base * T_EV:.3f} eV")
for size in (3, 5):
    _, dd, hh, ii = make_flake(size)
    p = preference(lambda s: deleted_energy(hh, s), dd, ii)
    print(f"P, {len(hh)} carbons = {p * T_EV:.3f} eV")
t_second = 0.1
h_second = h - t_second * (abs(dist - np.sqrt(3)) < 0.01)
p = preference(lambda s: deleted_energy(h_second, s), dist, first)
print(f"P with second-neighbour hopping {t_second * T_EV:.2f} eV "
      f"= {p * T_EV:.3f} eV")
for charge in (1, 2):
    p = preference(lambda s: deleted_energy(h, s, charge), dist, first)
    print(f"P with {charge} extra electron(s) = {p * T_EV:.3f} eV")
v_co, e_o = 2.0, -1.0
p = preference(lambda s: bonded_energy(h, s, v_co, e_o), dist, first)
print(f"P with C-O coupling {v_co * T_EV:.1f} eV, O level "
      f"{e_o * T_EV:.1f} eV = {p * T_EV:.3f} eV")
sub54, dist54, h54, first54 = make_flake(3)
u = 1.2
p = preference(lambda s: hubbard_energy(h54, sub54, s, u), dist54, first54)
print(f"P, 54 carbons, mean-field U={u * T_EV:.2f} eV = {p * T_EV:.3f} eV")
kt = constants.k * 300 / constants.e
print(f"Thermal energy at 300 K = {kt:.4f} eV")


def diol_energy(dihedral, hydrogen_bond):
    """RHF energy (hartree) of rigid tetrahedral ethane-1,2-diol."""
    cc, co, ch, oh = 1.54, 1.43, 1.09, 0.96
    atoms = [("C", (0.0, 0.0, 0.0)), ("C", (0.0, 0.0, cc))]
    oxygens = []
    for z0, side, turn in ((0.0, -1, 0.0), (cc, 1, dihedral)):
        for k in range(3):
            phi = np.radians(turn + 120 * k)
            direction = np.array([np.sqrt(8) / 3 * np.cos(phi),
                                  np.sqrt(8) / 3 * np.sin(phi), side / 3])
            origin = np.array([0.0, 0.0, z0])
            if k:
                atoms.append(("H", tuple(origin + ch * direction)))
                continue
            oxygen = origin + co * direction
            axis = np.array([0.0, 0.0, float(side)])
            if hydrogen_bond and side == -1:
                axis = 2 * (direction @ axis) * direction - axis
            atoms.append(("O", tuple(oxygen)))
            atoms.append(("H", tuple(oxygen + oh * axis)))
            oxygens.append(oxygen)
    molecule = gto.M(atom=atoms, basis="6-31g*", verbose=0)
    field = scf.RHF(molecule).run()
    assert field.converged
    return field.e_tot, np.linalg.norm(oxygens[0] - oxygens[1])


hartree = constants.physical_constants["Hartree energy in eV"][0]
e_opposite, _ = diol_energy(180.0, False)
e_same, oo = diol_energy(0.0, False)
e_hbond, _ = diol_energy(0.0, True)
print("Rigid ethane-1,2-diol, RHF/6-31G*, relative to opposite faces:")
print(f" same face, O-O {oo / 10:.3f} nm, no H bond = "
      f"{(e_same - e_opposite) * hartree:.3f} eV")
print(f" same face with H bond = "
      f"{(e_hbond - e_opposite) * hartree:.3f} eV")
print("all good")
```

Output:

```
Hopping t = 2.7 eV; bond length = 0.142 nm (rough)
Benzene D ortho, meta, para (units of t): 0.9920 2.6357 1.4641
Carbons in flake: 96; pi gap = 1.239 eV
First cost L at central site = 7.503 eV
Lowest L on flake = 5.140 eV, at a site with 2 carbon neighbours
Shells around first hydroxyl (D and W as min..max):
 shell 1: r=0.142 nm, 3 opposite, D=4.591..4.668 eV, W=-2.904..-2.835 eV
 shell 2: r=0.246 nm, 6 same, D=7.656..7.722 eV, W=0.207..0.219 eV
 shell 3: r=0.284 nm, 3 opposite, D=5.983..6.152 eV, W=-1.466..-1.352 eV
 shell 4: r=0.376 nm, 6 opposite, D=7.126..7.402 eV, W=-0.369..-0.047 eV
 shell 5: r=0.426 nm, 6 same, D=7.603..7.771 eV, W=0.158..0.175 eV
 shell 6: r=0.492 nm, 6 same, D=7.416..7.626 eV, W=0.010..0.017 eV
Lowest D, opposite sublattice = 4.498 eV at r=0.710 nm, 2 carbon neighbours in clean flake
Highest D, opposite sublattice = 7.849 eV at r=0.791 nm, 3 carbon neighbours in clean flake
Lowest D, same sublattice = 5.148 eV at r=0.651 nm, 2 carbon neighbours in clean flake
Opposite sites costlier than best same site: 39 of 48
W range, all opposite = -2.904..-0.0368 eV
W range, all same = 0.0041..0.219 eV
Largest deletion/Green-function difference = 6.1e-10 t
Coronene pairs obeying the sign rule: 276
Zero-mode weight on shell 1 (sum of 3 sites) = 0.295
Zero-mode weight on shell 3 (sum of 3 sites) = 0.219
Rank correlation of W with zero-mode density = -0.914
Strong-bond error at V=50t, 100t = -0.05878, -0.02969 t
Neighbour preference P, 96 carbons = 1.504 eV
P, 54 carbons = 1.635 eV
P, 150 carbons = 1.554 eV
P with second-neighbour hopping 0.27 eV = 1.272 eV
P with 1 extra electron(s) = 1.114 eV
P with 2 extra electron(s) = 0.582 eV
P with C-O coupling 5.4 eV, O level -2.7 eV = 0.542 eV
P, 54 carbons, mean-field U=3.24 eV = 1.256 eV
Thermal energy at 300 K = 0.0259 eV
Rigid ethane-1,2-diol, RHF/6-31G*, relative to opposite faces:
 same face, O-O 0.249 nm, no H bond = 0.449 eV
 same face with H bond = 0.207 eV
all good
```
